**Heated depth of a metal under a nanosecond pulse**

A constant surface flux of duration $\tau$ leaves heat at the root-mean-square depth $L=\sqrt{D\tau}$, where $D=K/C$ is the thermal diffusivity, $K$ the conductivity and $C$ the heat capacity per volume. The program solves the conservation law by finite volumes and asserts that the simulated depth agrees with this formula for two pairs of $D$ and $\tau$. It also asserts the surface temperature rise, the temperature at $L$ and $2L$, the energy fraction above $L$, and the depth for a smooth pulse. A further simulation tests the corrections for a finite deposition depth and for separate electron and lattice temperatures. For $D=1\ \mathrm{cm^2/s}$ and $\tau=10$ ns the formula gives 1.000 µm and the simulation 1.0003 µm. With rough temperature-dependent properties of gold the depth is 1.09 µm, and the program asserts that it lies between the values set by the smallest and largest diffusivity. The example stays below the rough melting temperature, so it describes heating and not ablation.

## Numerical check

```python
"""
Result under test: a constant surface heat flux of duration tau leaves heat in
a thick metal with root-mean-square depth L = sqrt(D*tau), energy weighted.
For D = 1 cm^2/s and tau = 10 ns this is about one micrometre.

Symbols: D thermal diffusivity, C heat capacity per volume, K = D*C thermal
conductivity, G electron-lattice coupling, delta deposition depth.
Working units: micrometre, nanosecond, kelvin, and J/cm^3 for energy density.
Then 1 cm^2/s = 0.1 um^2/ns and 1 J/cm^2 = 1e4 (J/cm^3)*um.
The reference side is a finite-volume solution of energy conservation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import erf

CM2_PER_S = const.centi**2 / (const.micro**2 / const.nano)
J_PER_CM2 = const.centi / const.micro
CELL = 0.02
EDGES = CELL * np.arange(601)
DEPTH = 0.5 * (EDGES[1:] + EDGES[:-1])
START_K = 300.0


def simulate(flux, duration, conductivity, capacity,
             inverse_coupling=0.0, deposit_depth=0.0, steps=2000):
    """Implicit conservation law; electrons conduct, the lattice stores.
    inverse_coupling = 0 means one common temperature."""
    dt = duration / steps
    electron = np.full(DEPTH.size, START_K)
    lattice = electron.copy()
    stored = np.zeros(DEPTH.size)
    if deposit_depth > 0:
        share = -np.diff(np.exp(-EDGES / deposit_depth)) / CELL
    else:
        share = np.zeros(DEPTH.size)
        share[0] = 1 / CELL
    for step in range(steps):
        k_cell = conductivity(electron) * np.ones(DEPTH.size)
        c_cell = capacity(lattice) * np.ones(DEPTH.size)
        link = 0.5 * (k_cell[1:] + k_cell[:-1]) / CELL**2
        exchange = 1 / (inverse_coupling + dt / c_cell)
        bands = np.zeros((3, DEPTH.size))
        bands[0, 1:] = -link
        bands[2, :-1] = -link
        bands[1] = exchange
        bands[1, :-1] += link
        bands[1, 1:] += link
        source = flux((step + 0.5) * dt) * share
        electron = solve_banded((1, 1), bands, exchange * lattice + source)
        gain = dt * exchange * (electron - lattice)
        stored += gain
        lattice = lattice + gain / c_cell
    return electron, lattice, stored


def rms_depth(stored):
    return np.sqrt(np.sum(DEPTH**2 * stored) / np.sum(stored))


def close(value, reference, relative):
    return abs(value - reference) <= relative * abs(reference)


# Example inputs; the gold values are rough, and delta is generous for laser light.
D_cm = 1.0
tau = 10.0
C = 2.5
fluence = 0.2
D = D_cm * CM2_PER_S
K = D * C
flux0 = fluence * J_PER_CM2 / tau
delta = 0.10
G_SI = 2e16
G = G_SI * const.centi**3 * const.nano
melt_K = 1300.0
atoms_cm3 = 5.9e22
removal_eV = 3.8
attempt_rate = 1e15
spot_um = 1000.0

# Formula side.
L = np.sqrt(D * tau)
surface_rise = 2 * flux0 / C * np.sqrt(tau / (np.pi * D))
slab = np.sqrt(np.pi) / 2 * L
ratio = {m: quad(lambda y: np.exp(-m**2 / (4 * y**2)), 0, 1)[0]
         for m in (1, 2)}
fraction = quad(lambda x: erf(1 / (2 * np.sqrt(x))), 0, 1)[0]

# Constant-property simulation; tolerances cover grid and time-step error.
temp, _, stored = simulate(lambda t: flux0, tau, lambda T: K, lambda T: C)
sim_rms = rms_depth(stored)
sim_surface = temp[0] - START_K + flux0 * CELL / (2 * K)
sim_slab = fluence * J_PER_CM2 / (C * sim_surface)
sim_fraction = np.sum(stored[DEPTH < L]) / np.sum(stored)
assert close(sim_rms, L, 0.003)
assert close(sim_surface, surface_rise, 0.005)
assert close(sim_slab, slab, 0.005)
assert abs(sim_fraction - fraction) < 0.005
for multiple in (1, 2):
    sim_ratio = (np.interp(multiple * L, DEPTH, temp) - START_K) / sim_surface
    assert abs(sim_ratio - ratio[multiple]) < 0.003

# A different metal and a different pulse length.
D_other, tau_other = 0.5 * CM2_PER_S, 2.0
_, _, stored = simulate(lambda t: flux0, tau_other,
                        lambda T: D_other * C, lambda T: C)
other_rms = rms_depth(stored)
assert close(other_rms, np.sqrt(D_other * tau_other), 0.005)

# Smooth pulse with full width at half maximum tau, read at its end 2*tau.
_, _, stored = simulate(lambda t: flux0 * np.sin(np.pi * t / (2 * tau))**2,
                        2 * tau, lambda T: K, lambda T: C)
smooth_sim = rms_depth(stored)
smooth_rms = np.sqrt(2 * D * tau)
assert close(smooth_sim, smooth_rms, 0.005)

# Finite deposition depth and separate electron and lattice temperatures.
hot, cold, stored = simulate(lambda t: flux0, tau, lambda T: K, lambda T: C,
                             inverse_coupling=1 / G, deposit_depth=delta)
spread_sim = rms_depth(stored)
spread_rms = np.sqrt(D * tau + 2 * delta**2 + 2 * K / G)
electron_lag = C * surface_rise / (2 * G * tau)
assert close(spread_sim, spread_rms, 0.003)
assert abs(spread_sim - L) > 3 * abs(spread_sim - spread_rms)
assert close(hot[0] - cold[0], electron_lag, 0.05)


# Properties that change with temperature, rough linear trends for gold.
def k_gold(T):
    return (3.2 - 0.6 * (T - 300) / 900) * CM2_PER_S


def c_gold(T):
    return 2.5 + 0.4 * (T - 300) / 900


temp, _, stored = simulate(lambda t: flux0, tau, k_gold, c_gold)
varying_rms = rms_depth(stored)
varying_peak = temp[0] + flux0 * CELL / (2 * k_gold(temp[0]))
D_cold = k_gold(START_K) / c_gold(START_K)
D_hot = k_gold(varying_peak) / c_gold(varying_peak)
assert np.sqrt(D_hot * tau) < varying_rms < np.sqrt(D_cold * tau)

# Size of surface losses and distance from melting and removal.
peak = START_K + surface_rise
assert max(peak, varying_peak) < melt_K
melt_fluence = C * slab * (melt_K - START_K) / J_PER_CM2
heat_eV = C * surface_rise / atoms_cm3 / const.e
flux_SI = fluence / const.centi**2 / (tau * const.nano)
radiation_share = const.sigma * peak**4 / flux_SI
kT_eV = const.k * peak / const.e
layers = attempt_rate * tau * const.nano * np.exp(-removal_eV / kT_eV)
assert radiation_share < 1e-3 and layers < 1e-3

print(f"Diffusivity D: {D_cm:.2f} cm^2/s")
print(f"Pulse duration tau: {tau:.1f} ns")
print(f"Heat capacity C (rough, gold): {C:.2f} J/(cm^3 K)")
print(f"Conductivity K = D*C: {D_cm * C:.2f} W/(cm K)")
print(f"Absorbed fluence: {fluence:.2f} J/cm^2")
print(f"Absorbed flux: {flux_SI * const.centi**2:.2e} W/cm^2")
print(f"Starting temperature: {START_K:.0f} K")
print(f"RMS heated depth, formula: {L:.3f} um")
print(f"RMS heated depth, converted: "
      f"{L * const.micro / const.angstrom:.0f} angstrom")
print(f"RMS heated depth, simulation: {sim_rms:.4f} um")
print(f"Equivalent slab thickness, formula: {slab:.3f} um")
print(f"Equivalent slab thickness, simulation: {sim_slab:.3f} um")
print(f"Energy fraction above depth L, formula: {fraction:.3f}")
print(f"Energy fraction above depth L, simulation: {sim_fraction:.3f}")
print(f"Temperature rise at L over surface rise: {ratio[1]:.3f}")
print(f"Temperature rise at 2L over surface rise: {ratio[2]:.3f}")
print(f"Surface temperature rise, formula: {surface_rise:.0f} K")
print(f"Surface temperature rise, simulation: {sim_surface:.0f} K")
print(f"Peak surface temperature: {peak:.0f} K")
print(f"Second test, D: {D_other / CM2_PER_S:.2f} cm^2/s")
print(f"Second test, duration: {tau_other:.1f} ns")
print(f"Second test, formula depth: {np.sqrt(D_other * tau_other):.3f} um")
print(f"Second test, simulated depth: {other_rms:.3f} um")
print(f"Smooth pulse at its end, formula: {smooth_rms:.3f} um")
print(f"Smooth pulse at its end, simulation: {smooth_sim:.3f} um")
print(f"Deposition depth delta (generous): {delta / const.nano * const.micro:.0f} nm")
print(f"Electron-lattice coupling G (rough): {G_SI:.1e} W/(m^3 K)")
print(f"Electron-lattice length sqrt(K/G): {1000 * np.sqrt(K / G):.0f} nm")
print(f"Depth with both corrections, formula: {spread_rms:.3f} um")
print(f"Depth with both corrections, simulation: {spread_sim:.3f} um")
print(f"Electron excess at surface, formula: {electron_lag:.1f} K")
print(f"Electron excess at surface, simulation: {hot[0] - cold[0]:.1f} K")
print(f"Varying K at 300 K and 1200 K (rough): "
      f"{k_gold(300) / CM2_PER_S:.1f}, {k_gold(1200) / CM2_PER_S:.1f} W/(cm K)")
print(f"Varying C at 300 K and 1200 K (rough): "
      f"{c_gold(300):.1f}, {c_gold(1200):.1f} J/(cm^3 K)")
print(f"Varying D, cold metal and hot surface: "
      f"{D_cold / CM2_PER_S:.2f}, {D_hot / CM2_PER_S:.2f} cm^2/s")
print(f"Depth with varying K and C: {varying_rms:.3f} um")
print(f"Peak temperature with varying K and C: {varying_peak:.0f} K")
print(f"Melting temperature (rough): {melt_K:.0f} K")
print(f"Fluence at onset of melting: {melt_fluence:.2f} J/cm^2")
print(f"Atom density (rough): {atoms_cm3:.1e} cm^-3")
print(f"Heat per atom at surface: {heat_eV:.2f} eV")
print(f"Energy to remove an atom (rough): {removal_eV:.1f} eV")
print(f"Spot diameter: {spot_um / 1000:.1f} mm")
print(f"Heated depth over spot diameter: {L / spot_um:.1e}")
print(f"Black-body radiation over absorbed flux: {radiation_share:.1e}")
print(f"Evaporation attempt rate (generous): {attempt_rate:.0e} s^-1")
print(f"Layers evaporated in tau at peak temperature: {layers:.0e}")
print("finished without a failed check")
```

Output:

```
Diffusivity D: 1.00 cm^2/s
Pulse duration tau: 10.0 ns
Heat capacity C (rough, gold): 2.50 J/(cm^3 K)
Conductivity K = D*C: 2.50 W/(cm K)
Absorbed fluence: 0.20 J/cm^2
Absorbed flux: 2.00e+07 W/cm^2
Starting temperature: 300 K
RMS heated depth, formula: 1.000 um
RMS heated depth, converted: 10000 angstrom
RMS heated depth, simulation: 1.0003 um
Equivalent slab thickness, formula: 0.886 um
Equivalent slab thickness, simulation: 0.886 um
Energy fraction above depth L, formula: 0.720
Energy fraction above depth L, simulation: 0.720
Temperature rise at L over surface rise: 0.354
Temperature rise at 2L over surface rise: 0.089
Surface temperature rise, formula: 903 K
Surface temperature rise, simulation: 903 K
Peak surface temperature: 1203 K
Second test, D: 0.50 cm^2/s
Second test, duration: 2.0 ns
Second test, formula depth: 0.316 um
Second test, simulated depth: 0.316 um
Smooth pulse at its end, formula: 1.414 um
Smooth pulse at its end, simulation: 1.415 um
Deposition depth delta (generous): 100 nm
Electron-lattice coupling G (rough): 2.0e+16 W/(m^3 K)
Electron-lattice length sqrt(K/G): 112 nm
Depth with both corrections, formula: 1.022 um
Depth with both corrections, simulation: 1.023 um
Electron excess at surface, formula: 5.6 K
Electron excess at surface, simulation: 5.6 K
Varying K at 300 K and 1200 K (rough): 3.2, 2.6 W/(cm K)
Varying C at 300 K and 1200 K (rough): 2.5, 2.9 J/(cm^3 K)
Varying D, cold metal and hot surface: 1.28, 0.93 cm^2/s
Depth with varying K and C: 1.094 um
Peak temperature with varying K and C: 1120 K
Melting temperature (rough): 1300 K
Fluence at onset of melting: 0.22 J/cm^2
Atom density (rough): 5.9e+22 cm^-3
Heat per atom at surface: 0.24 eV
Energy to remove an atom (rough): 3.8 eV
Spot diameter: 1.0 mm
Heated depth over spot diameter: 1.0e-03
Black-body radiation over absorbed flux: 5.9e-07
Evaporation attempt rate (generous): 1e+15 s^-1
Layers evaporated in tau at peak temperature: 1e-09
finished without a failed check
```
